**Sink strength of an even dislocation array**

For uniform vacancy supply in a closed cylindrical cell, the program tests k² = 2πρ/[L/(1−x²) − (3−x²)/4], which tends to 2πρ/L for large L. Here ρ is the dislocation density, R = 1/√(πρ) the cell radius, r_c the core radius, L = ln(R/r_c) and x = r_c/R. A finite-volume solution of the diffusion equation is asserted to reproduce the concentration profile, the edge-fed current and k², including a case with a thick core. Further assertions cover the constants 3/4 and 1/2 beside the logarithm, the closeness of a square array to the disk cell, and the closeness of k²D to the slowest decay rate. For ρ = 1 µm⁻² and r_c = 0.0005 µm the output gives k² = 1.0007 µm⁻², with the leading logarithm 10.67 percent lower. With the stated model supply, the ratio of mean to equilibrium vacancy fraction falls from about 138 at ρ = 0.01 µm⁻² to 1.006 at 100 µm⁻². Elastic drift, finite core reaction speed, dislocation walls and void nucleation are not simulated.

## Numerical check

```python
"""Vacancy sink strength k2 of an even array of parallel dislocations.

Result under test, for uniform vacancy supply G in a closed cylindrical cell:
    k2 = 2 pi rho / [L/(1-x^2) - (3-x^2)/4],  L = ln(R/rc),  x = rc/R,
which tends to 2 pi rho / L for large L.
rho: dislocation density, R = 1/sqrt(pi rho): cell radius, rc: core radius,
D: vacancy diffusivity, c: vacancy site fraction, c_eq: its value at the core.
k2 is defined by G = k2 * D * (mean c - c_eq).
Lengths are in micrometres (um), times in seconds.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, j1, y0, y1


def radial_solution(rc, R, D, G, edge_excess=None, n=4000):
    """Finite-volume solution: radii, excess, mean excess, current into core.

    The outer edge is closed unless edge_excess fixes the value there.
    """
    faces = np.geomspace(rc, R, n + 1)
    r = np.sqrt(faces[1:] * faces[:-1])
    area = np.pi * (faces[1:]**2 - faces[:-1]**2)
    link = 2 * np.pi * D * faces[1:-1] / np.diff(r)
    core_link = 2 * np.pi * D * rc / (r[0] - rc)
    diagonal = np.zeros(n)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += core_link
    rhs = G * area
    if edge_excess is not None:
        edge_link = 2 * np.pi * D * R / (R - r[-1])
        diagonal[-1] += edge_link
        rhs[-1] += edge_link * edge_excess
    bands = np.zeros((3, n))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    excess = solve_banded((1, 1), bands, rhs)
    mean = np.sum(excess * area) / np.sum(area)
    return r, excess, mean, core_link * excess[0]


def profile_formula(r, rc, R, D, G):
    return G / (2 * D) * (R**2 * np.log(r / rc) - (r**2 - rc**2) / 2)


def sink_formula(rho, rc):
    R = 1 / np.sqrt(np.pi * rho)
    x = rc / R
    return 2 * np.pi * rho / (np.log(1 / x) / (1 - x**2) - (3 - x**2) / 4)


def square_array_sum(t):
    """D*(mean excess)/(G*a^2) for a square array, core radius t*a.

    Fourier series along one axis, solved exactly along the other.
    """
    m = np.arange(1, int(8 / t) + 1)
    q = 2 * np.pi * m
    terms = (np.exp(-q * t) + np.exp(-q * (1 - t))) / (q * (1 - np.exp(-q)))
    return (t**2 - t + 1 / 6) / 2 + np.sum(terms)


def decay_modes(rc, R):
    """Two lowest q^2 of the circularly symmetric modes of the closed cell."""
    x = rc / R

    def condition(z):
        return j0(z * x) * y1(z) - y0(z * x) * j1(z)
    return [(brentq(condition, lo, hi) / R)**2
            for lo, hi in ((0.05, 2.0), (2.0, 6.0))]


# Model parameters
rc, D, G, c_eq, rho = 5e-4, 1.0, 1e-6, 1e-6, 1.0
R = 1 / np.sqrt(np.pi * rho)
L = np.log(R / rc)

# Closed cell: profile and sink strength from the discretized equation
r, excess, mean, current = radial_solution(rc, R, D, G)
assert np.max(np.abs(excess - profile_formula(r, rc, R, D, G))) < 2e-5 * excess[-1]
k2_numeric = G / (D * mean)
k2 = sink_formula(rho, rc)
k2_log = 2 * np.pi * rho / L
assert abs(k2_numeric / k2 - 1) < 2e-5

# Thick core, where the terms in x^2 are large
thick_mean = radial_solution(0.3, 1.0, D, G)[2]
k2_thick = G / (D * thick_mean)
assert abs(k2_thick / sink_formula(1 / np.pi, 0.3) - 1) < 2e-5

# Source-free cell fed through its edge: logarithmic current
edge = 1e-6
_, _, edge_mean, edge_current = radial_solution(rc, R, D, 0.0, edge)
current_formula = 2 * np.pi * D * edge / L
assert abs(edge_current / current_formula - 1) < 2e-5

# Constants beside the logarithm, from numerical solutions for a very thin core
thin = 1e-8
L_thin = np.log(1 / thin)
_, _, m_uniform, j_uniform = radial_solution(thin, 1.0, D, G)
_, _, m_edge, j_edge = radial_solution(thin, 1.0, D, 0.0, edge)
const_uniform = L_thin - 2 * np.pi * D * m_uniform / j_uniform
const_edge = L_thin - 2 * np.pi * D * m_edge / j_edge
assert abs(const_uniform - 0.75) < 1e-3
assert abs(const_edge - 0.5) < 1e-3

# True square array of the same density
a = 1 / np.sqrt(rho)
lattice = square_array_sum(rc / a)
k2_square = 1 / (a**2 * lattice)
const_square = L - 2 * np.pi * lattice
assert abs(const_square - 0.75) < 0.02
assert abs(k2_square / k2 - 1) < 0.005

# Rate law: slowest decay close to k2*D, next symmetric mode much faster
q2_first, q2_second = decay_modes(rc, R)
gap = k2 / q2_first - 1
assert 0 < gap < 0.01
assert q2_second > 10 * q2_first
R_sparse = 1 / np.sqrt(np.pi * 0.01)
gap_sparse = sink_formula(0.01, rc) / decay_modes(rc, R_sparse)[0] - 1
assert 0 < gap_sparse < gap

print(f"core radius rc = {rc:.4f} um")
print(f"vacancy diffusivity D = {D:.1f} um^2/s")
print(f"vacancy supply G = {G:.1e} site fraction per s")
print(f"equilibrium site fraction c_eq = {c_eq:.1e}")
print(f"dislocation density rho = {rho:.1f} um^-2")
print(f"cell radius R = {R:.4f} um")
print(f"L = ln(R/rc) = {L:.4f}")
print(f"leading-log k2 = {k2_log:.4f} um^-2")
print(f"full cell k2, formula = {k2:.4f} um^-2")
print(f"full cell k2, numerical = {k2_numeric:.4f} um^-2")
print(f"full cell k2, formula = {k2 * 1e12:.4e} m^-2")
print(f"leading-log error = {100 * (k2_log / k2 - 1):.2f} percent")
print(f"sink length 1/k = {1 / np.sqrt(k2):.4f} um")
print(f"mean excess site fraction = {G / (D * k2):.4e}")
for name, radius in (("10 rc", 10 * rc), ("100 rc", 100 * rc), ("R", R)):
    value = profile_formula(radius, rc, R, D, G)
    print(f"excess site fraction at r = {name}: {value:.4e}")
print(f"edge-fed cell: excess held at R = {edge:.1e}")
print(f"edge-fed current, formula = {current_formula:.4e} um^2/s")
print(f"edge-fed current, numerical = {edge_current:.4e} um^2/s")
print(f"thick core rc/R = 0.3, R = 1 um: numerical k2 = {k2_thick:.4f} um^-2")
print(f"thick core: formula k2 = {sink_formula(1 / np.pi, 0.3):.4f} um^-2")
print(f"thin core used for constants: rc/R = {thin:.0e}")
print(f"constant, uniform supply = {const_uniform:.4f}")
print(f"constant, edge supply and mean excess = {const_edge:.4f}")
print(f"constant, square array = {const_square:.4f}")
print(f"square-array k2 = {k2_square:.4f} um^-2")
print(f"slowest decay rate = {D * q2_first:.4f} 1/s")
print(f"second circularly symmetric decay rate = {D * q2_second:.2f} 1/s")
print(f"k2*D above slowest rate by {100 * gap:.3f} percent")
print(f"same gap at rho = 0.01 um^-2: {100 * gap_sparse:.3f} percent")
for density in (0.01, 1.0, 100.0):
    cell = 1 / np.sqrt(np.pi * density)
    strength = sink_formula(density, rc)
    numeric = G / (D * radial_solution(rc, cell, D, G)[2])
    assert abs(numeric / strength - 1) < 2e-5
    leading = 2 * np.pi * density / np.log(cell / rc)
    extra = G / (D * strength)
    print(f"rho = {density:g} um^-2: R = {cell:.4f} um, L = {np.log(cell / rc):.4f}")
    print(f"  k2 leading = {leading:.4e}, full = {strength:.4e} um^-2")
    print(f"  1/k = {1 / np.sqrt(strength):.4f} um, excess = {extra:.4e}")
    print(f"  supersaturation ratio mean c/c_eq = {1 + extra / c_eq:.4f}")
print("PASS")
```

Running it gives:

```
core radius rc = 0.0005 um
vacancy diffusivity D = 1.0 um^2/s
vacancy supply G = 1.0e-06 site fraction per s
equilibrium site fraction c_eq = 1.0e-06
dislocation density rho = 1.0 um^-2
cell radius R = 0.5642 um
L = ln(R/rc) = 7.0285
leading-log k2 = 0.8940 um^-2
full cell k2, formula = 1.0007 um^-2
full cell k2, numerical = 1.0007 um^-2
full cell k2, formula = 1.0007e+12 m^-2
leading-log error = -10.67 percent
sink length 1/k = 0.9996 um
mean excess site fraction = 9.9926e-07
excess site fraction at r = 10 rc: 3.6646e-07
excess site fraction at r = 100 rc: 7.3231e-07
excess site fraction at r = R: 1.0390e-06
edge-fed cell: excess held at R = 1.0e-06
edge-fed current, formula = 8.9395e-07 um^2/s
edge-fed current, numerical = 8.9395e-07 um^2/s
thick core rc/R = 0.3, R = 1 um: numerical k2 = 3.3583 um^-2
thick core: formula k2 = 3.3583 um^-2
thin core used for constants: rc/R = 1e-08
constant, uniform supply = 0.7500
constant, edge supply and mean excess = 0.5000
constant, square array = 0.7382
square-array k2 = 0.9989 um^-2
slowest decay rate = 0.9970 1/s
second circularly symmetric decay rate = 52.95 1/s
k2*D above slowest rate by 0.375 percent
same gap at rho = 0.01 um^-2: 0.200 percent
rho = 0.01 um^-2: R = 5.6419 um, L = 9.3311
  k2 leading = 6.7336e-03, full = 7.3221e-03 um^-2
  1/k = 11.6864 um, excess = 1.3657e-04
  supersaturation ratio mean c/c_eq = 137.5728
rho = 1 um^-2: R = 0.5642 um, L = 7.0285
  k2 leading = 8.9395e-01, full = 1.0007e+00 um^-2
  1/k = 0.9996 um, excess = 9.9926e-07
  supersaturation ratio mean c/c_eq = 1.9993
rho = 100 um^-2: R = 0.0564 um, L = 4.7260
  k2 leading = 1.3295e+02, full = 1.5801e+02 um^-2
  1/k = 0.0796 um, excess = 6.3285e-09
  supersaturation ratio mean c/c_eq = 1.0063
PASS
```
